**Hypercubic density of states: Gaussian limit and first 1/d correction**

For nearest-neighbour hopping $t=t_*/\sqrt{2d}$ and $x=\varepsilon/t_*$, the density of states per site and spin is $D_d(x)=\varphi(x)[1-(x^4-6x^2+3)/(16d)]+O(1/d^2)$, where $\varphi$ is the standard normal density and $d$ the dimension. The program builds a reference density by convolving the one-dimensional band distribution in energy space. It asserts agreement of this reference with a direct zone sum for $d=3$ and with the Bessel-function Fourier integral at four energies for $d=8$. It also asserts the second and fourth moments of real-space hopping matrices for $d=2,3,4$, the series of $\ln J_0$, and, on grids, the Bessel bounds used for the remainder. Further assertions cover the shape of the $1/d$ and $1/d^2$ terms and of the integrated correction at $d=64$. From $d=32$ to $d=64$ the largest error falls by a factor of 2.00 for the Gaussian and 4.04 for the corrected density. The output also shows that the correction is unreliable at $d=3$ and $d=4$, and that for $d=16$ the corrected density vanishes at $x=4.38$, inside the true band. At $d=4$, $x=0$ the density has a kink that the energy grid rounds off, so the printed reference 0.40634 is slightly low; the value to five decimals is 0.40637.

## Numerical check

```python
"""Density of states (DOS) of the d-dimensional hypercubic lattice.

Band: eps(k) = -2 t sum_i cos k_i, with t = tstar/sqrt(2 d), x = eps/tstar.
Result under test, with phi the standard normal density:
    D_d(x) = phi(x) [1 - (x^4 - 6 x^2 + 3)/(16 d)] + O(1/d^2).
The reference DOS is built by repeated convolution of the one-dimensional
band distribution in energy space. Energies are in tstar, DOS in 1/tstar,
per site and spin. He_n denotes the probabilists' Hermite polynomials.
"""
import numpy as np
import sympy as sp
from scipy.signal import fftconvolve
from scipy.special import j0, j1, ndtr, eval_hermitenorm as hermite


def phi(x):
    return np.exp(-x**2 / 2) / np.sqrt(2 * np.pi)


def corrected(x, d):
    return phi(x) * (1 - (x**4 - 6 * x**2 + 3) / (16 * d))


# One-dimensional distribution of c = -cos k, placed on a regular energy grid.
# Each cell's weight is shared between its two ends so its mean is preserved.
cells_per_unit = 2000
h = 1 / cells_per_unit
edges = np.arange(-cells_per_unit, cells_per_unit + 1) / cells_per_unit
cell_mass = np.diff(np.arcsin(edges) / np.pi)
cell_first = np.diff(-np.sqrt(1 - edges**2) / np.pi)
to_right = (cell_first - edges[:-1] * cell_mass) / h
mass_1d = np.zeros(edges.size)
mass_1d[:-1] += cell_mass - to_right
mass_1d[1:] += to_right

mass = {1: mass_1d}
for d in (2, 4, 8, 16, 32, 64):
    mass[d] = fftconvolve(mass[d // 2], mass[d // 2])
mass[3] = fftconvolve(mass[2], mass[1])


def reference(d):
    """Grid x, DOS and integrated DOS in dimension d."""
    scale = np.sqrt(2 / d)
    n = d * cells_per_unit
    x = scale * np.arange(-n, n + 1) * h
    return x, mass[d] / (h * scale), np.cumsum(mass[d]) - mass[d] / 2


# Direct sum over a three-dimensional zone mesh against the convolution.
mesh = 100
c = np.cos((np.arange(mesh) + 0.5) * np.pi / mesh)
energy = -(c[:, None, None] + c[None, :, None] + c[None, None, :])
x3, dos3, filled3 = reference(3)
zone_fraction = np.mean(energy < -0.7)
conv_fraction = np.interp(-0.7 * np.sqrt(2 / 3), x3, filled3)
assert abs(zone_fraction - conv_fraction) < 1e-3

# Moments of the real-space hopping matrix; a ring of 5 sites is long enough
# that no closed walk of four steps goes round it.
ring = np.roll(np.eye(5), 1, axis=0) + np.roll(np.eye(5), -1, axis=0)
grid = np.linspace(-12, 12, 4801)
step = grid[1] - grid[0]
fourth = {}
for d in (2, 3, 4):
    H = np.zeros((5**d, 5**d))
    for axis in range(d):
        H -= np.kron(np.kron(np.eye(5**axis), ring),
                     np.eye(5**(d - axis - 1))) / np.sqrt(2 * d)
    H2_row = H[0] @ H
    fourth[d] = H2_row @ H2_row
    assert abs(H2_row[0] - 1) < 1e-12
    assert abs(fourth[d] - (3 - 3 / (2 * d))) < 1e-12
    for power, lattice in ((0, 1), (2, H2_row[0]), (4, fourth[d])):
        formula = np.sum(grid**power * corrected(grid, d)) * step
        assert abs(formula - lattice) < 1e-9

# Series of the logarithm of the single-direction characteristic function.
k, z = sp.symbols("k z", real=True)
char = sum((-1)**n * z**(2 * n) / sp.factorial(2 * n)
           * sp.integrate(sp.cos(k)**(2 * n), (k, 0, sp.pi)) / sp.pi
           for n in range(4))
log_series = sp.expand(sp.series(sp.log(char), z, 0, 8).removeO())
for power, value in ((2, 4), (4, 64), (6, 576)):
    assert sp.simplify(log_series.coeff(z, power) + sp.Rational(1, value)) == 0

# Fourier integral of the Bessel power against the convolution, d = 8.
zf = np.arange(0, 200.005, 0.01)
x8, dos8, _ = reference(8)
fourier_gap = 0.0
for xv in (0.0, 1.0, 2.0, 3.0):
    f = np.cos(2 * zf * xv) * j0(zf)**8
    integral = 0.01 * (f.sum() - (f[0] + f[-1]) / 2) * 2 / np.pi
    fourier_gap = max(fourier_gap, abs(integral - np.interp(xv, x8, dos8)))
assert fourier_gap < 1e-6

# Bounds on the Bessel function used to control the remainder.
zi = np.linspace(0.2, 2, 2000)
rest = -np.log(j0(zi)) - zi**2 / 4 - zi**4 / 64
rest_constant = np.max(rest / zi**6)
assert np.all(j0(zi) <= np.exp(-zi**2 / 4))
assert np.all(rest > 0) and rest_constant < 0.004
zo = np.linspace(2, 500, 200001)
q = np.sqrt(j0(2.0)**2 + j1(2.0)**2)
u = np.sqrt(2) * j0(2.0)
du = j0(2.0) / (2 * np.sqrt(2)) - np.sqrt(2) * j1(2.0)
envelope = np.sqrt(du**2 + (1 + 1 / 16) * u**2)
assert q < 1 and np.all(np.abs(j0(zo)) <= q)
assert np.all(np.sqrt(zo) * np.abs(j0(zo)) <= envelope)

# Size and shape of the errors as the dimension grows.
err_gauss, err_corr, err_int = {}, {}, {}
for d in (16, 32, 64):
    x, dos, filled = reference(d)
    err_gauss[d] = np.max(np.abs(dos - phi(x)))
    err_corr[d] = np.max(np.abs(dos - corrected(x, d)))
    err_int[d] = np.max(np.abs(filled - ndtr(x)))
ratio_gauss = err_gauss[32] / err_gauss[64]
ratio_corr = err_corr[32] / err_corr[64]
assert abs(ratio_gauss - 2) < 0.1
assert abs(ratio_corr - 4) < 0.5
x, dos, filled = reference(64)
first_gap = np.max(np.abs(64 * (dos - phi(x)) + hermite(4, x) * phi(x) / 16))
assert first_gap < 2e-3
integrated_gap = np.max(np.abs(64 * (filled - ndtr(x))
                               - (x**3 - 3 * x) * phi(x) / 16))
assert integrated_gap < 2e-3
second = phi(x) * (hermite(8, x) / 512 + hermite(6, x) / 72)
second_gap = np.max(np.abs(64**2 * (dos - corrected(x, 64)) - second))
assert second_gap < 2e-3 < np.max(np.abs(second)) / 5

# Tail point where the corrected formula vanishes inside the true band.
x_zero = np.sqrt(3 + np.sqrt(6 + 16 * 16))
x16, dos16, _ = reference(16)
tail = np.interp(x_zero, x16, dos16)
assert abs(corrected(x_zero, 16)) < 1e-15
assert x_zero < np.sqrt(32) and tail > 1e-9
assert corrected(x_zero + 0.2, 16) < 0

print("Energies in tstar; DOS in 1/tstar per site and spin")
print("DOS: d, x, reference, Gaussian, corrected")
for d in (3, 4, 8, 16, 64):
    x, dos, _ = reference(d)
    for xv in (0.0, 1.0, 2.0):
        print(f"  d={d:2d} x={xv:.0f}  {np.interp(xv, x, dos):.5f}"
              f"  {phi(xv):.5f}  {corrected(xv, d):.5f}")
print("Band edge in tstar, Gaussian weight outside the band (no unit)")
for d in (3, 8, 16):
    edge = np.sqrt(2 * d)
    print(f"  d={d:2d}  {edge:.4f}  {2 * ndtr(-edge):.3e}")
print("Fourth moment from hopping matrix, in tstar^4")
for d in (2, 3, 4):
    print(f"  d={d}  {fourth[d]:.6f}")
print("Max errors: Gaussian DOS, corrected DOS (1/tstar),")
print("  integrated DOS against normal integral (no unit)")
for d in (16, 32, 64):
    print(f"  d={d}  {err_gauss[d]:.3e}  {err_corr[d]:.3e}  {err_int[d]:.3e}")
print(f"Error ratio d=32 to d=64, Gaussian (no unit): {ratio_gauss:.3f}")
print(f"Error ratio d=32 to d=64, corrected (no unit): {ratio_corr:.3f}")
print(f"Max size of 1/d^2 coefficient: {np.max(np.abs(second)):.4f} 1/tstar")
print(f"Largest Fourier-convolution gap, d=8: {fourier_gap:.1e} 1/tstar")
print(f"Zone-sum filling, d=3, below -0.7*2t: {zone_fraction:.5f} (no unit)")
print(f"Convolution filling, same energy: {conv_fraction:.5f} (no unit)")
print(f"Inner remainder constant, z<=2: {rest_constant:.5f} (no unit)")
print(f"Outer bound q on |J0|, z>=2: {q:.4f} (no unit)")
print(f"Outer bound C on sqrt(z)|J0|, z>=2: {envelope:.4f} (no unit)")
print(f"Corrected DOS vanishes, d=16, at x = {x_zero:.4f} tstar")
print(f"Reference DOS there: {tail:.3e} 1/tstar")
print(f"Gaussian DOS there: {phi(x_zero):.3e} 1/tstar")
print("success")
```

Output:

```
Energies in tstar; DOS in 1/tstar per site and spin
DOS: d, x, reference, Gaussian, corrected
  d= 3 x=0  0.34948  0.39894  0.37401
  d= 3 x=1  0.23434  0.24197  0.25205
  d= 3 x=2  0.07570  0.05399  0.05962
  d= 4 x=0  0.40634  0.39894  0.38024
  d= 4 x=1  0.25354  0.24197  0.24953
  d= 4 x=2  0.05966  0.05399  0.05821
  d= 8 x=0  0.39002  0.39894  0.38959
  d= 8 x=1  0.24563  0.24197  0.24575
  d= 8 x=2  0.05628  0.05399  0.05610
  d=16 x=0  0.39426  0.39894  0.39427
  d=16 x=1  0.24382  0.24197  0.24386
  d=16 x=2  0.05512  0.05399  0.05505
  d=64 x=0  0.39777  0.39894  0.39777
  d=64 x=1  0.24244  0.24197  0.24244
  d=64 x=2  0.05426  0.05399  0.05425
Band edge in tstar, Gaussian weight outside the band (no unit)
  d= 3  2.4495  1.431e-02
  d= 8  4.0000  6.334e-05
  d=16  5.6569  1.542e-08
Fourth moment from hopping matrix, in tstar^4
  d=2  2.250000
  d=3  2.500000
  d=4  2.625000
Max errors: Gaussian DOS, corrected DOS (1/tstar),
  integrated DOS against normal integral (no unit)
  d=16  4.678e-03  1.033e-04  2.178e-03
  d=32  2.339e-03  2.528e-05  1.082e-03
  d=64  1.169e-03  6.259e-06  5.394e-04
Error ratio d=32 to d=64, Gaussian (no unit): 2.000
Error ratio d=32 to d=64, corrected (no unit): 4.039
Max size of 1/d^2 coefficient: 0.0253 1/tstar
Largest Fourier-convolution gap, d=8: 1.5e-08 1/tstar
Zone-sum filling, d=3, below -0.7*2t: 0.29969 (no unit)
Convolution filling, same energy: 0.29981 (no unit)
Inner remainder constant, z<=2: 0.00385 (no unit)
Outer bound q on |J0|, z>=2: 0.6187 (no unit)
Outer bound C on sqrt(z)|J0|, z>=2: 0.8055 (no unit)
Corrected DOS vanishes, d=16, at x = 4.3802 tstar
Reference DOS there: 5.713e-06 1/tstar
Gaussian DOS there: 2.720e-05 1/tstar
success
```
